\section*{Transparency of a quantum well with a Hermitian ladder Coulomb interaction, part 2}

A pumped quantum well has electrons and holes at a common temperature $T$. Where does its gain turn into absorption? Here $\mu$ is the sum of the quasi-Fermi energies, including the gap and confinement energies, $E_{\mathbf k}$ is the pair energy, and $N_{\mathbf k}=1-f_{e\mathbf k}-f_{h\mathbf k}$ contains the occupations. For a field $\mathcal E e^{-i\omega t}$, the polarization per unit field $p$, the bare dipole $d$ and the static Hermitian interaction $V$ (positive $V$ attracts) obey, for one spin,
\begin{equation}
(E-\hbar\omega-i\gamma)p=N(d+Vp),\qquad \chi=d^\dagger p,
\label{start}
\end{equation}
where $E$ and $N$ are diagonal matrices. The dephasing time is $T_2=\hbar/\gamma$, and positive $\operatorname{Im}\chi$ is absorption. The thermal occupations satisfy
\begin{equation}
N=f_ef_h\left[e^{(E-\mu)/k_BT}-1\right].
\label{thermal2}
\end{equation}

With the dressed dipole $\Gamma=d+Vp$, the first derivation found the optical theorem
\begin{equation}
\operatorname{Im}\chi=\sum_{\mathbf k}N_{\mathbf k}|\Gamma_{\mathbf k}|^2
\frac{\gamma}{(E_{\mathbf k}-\hbar\omega)^2+\gamma^2}.
\label{optical}
\end{equation}
In the continuum, as $\gamma\to0$, this becomes $\operatorname{Im}\chi=\pi\sum N|\Gamma|^2\delta(E-\hbar\omega)$, which changes sign at $\hbar\omega=\mu$ if $\Gamma$ is finite on shell and nonzero on both sides of $\mu$. A non-Hermitian replacement $V\to(1+i\eta)V$ adds $\eta p^\dagger Vp$ to $\operatorname{Im}\chi$; $\eta=0.1$ moved the crossing by $-2.4$ meV.

The example is a rough InGaAsP/InP well with one parabolic subband per carrier: edge $E_0=0.80$ eV, width $L=6$ nm, $m_e=0.045m_0$, $m_h=0.15m_0$, $\epsilon_r=13$, density $2.0\times10^{12}\ \mathrm{cm^{-2}}$, $T=300$ K and $k_BT=25.85$ meV. The quasi-Fermi levels lie 105.97 meV (electrons) and 23.03 meV (holes) above their subband edges, so $\mu=0.9290$ eV. The pair density of states per area $S$ and spin is $D=0.0723\ \mathrm{eV^{-1}nm^{-2}}$. The interaction is $V_{\mathbf k\mathbf k'}=v(|\mathbf k-\mathbf k'|)/S$, with $v(q)=e^2/[2\epsilon_0\epsilon_r(q+\kappa)]$ and $\kappa=0.438\ \mathrm{nm^{-1}}$. The dipole is $d=d_0/(1+x/E_0)$ at pair energy $x$ above the edge, and momenta end at $5\ \mathrm{nm^{-1}}$.

The second derivation starts from Eqs.~(\ref{start}) and (\ref{thermal2}), without the optical theorem, and seeks the collective modes and the sign with which each absorbs.

\subsection{A hidden Hermitian problem}

Measure energies from the separation: $\xi=E-\mu$, $\Omega=\hbar\omega-\mu$ and $z=\Omega+i\gamma$. First keep a finite number of momenta. Equation~(\ref{start}) becomes
\begin{equation}
(\xi-NV-z)p=Nd .
\label{modes0}
\end{equation}
The matrix $\xi-NV$ is generally not Hermitian, since $N$ and $V$ do not commute. Its eigenvalues could therefore be complex. The thermal occupations allow a useful factorization. Define the diagonal matrix
\begin{equation}
M=\frac N\xi=f_ef_h\frac{e^{\xi/k_BT}-1}{\xi}.
\end{equation}
Numerator and denominator have the same sign, so $M>0$. At $\xi=0$ the expansion $e^{\xi/k_BT}-1\simeq\xi/k_BT$ gives the finite value $M=f_ef_h/k_BT$. Since $NM^{-1}=\xi$,
\begin{equation}
\xi-NV=N(M^{-1}-V)=NK,\qquad K=M^{-1}-V .
\label{factor}
\end{equation}
Thus $K$ is Hermitian. It can also be written as
\begin{equation}
K=M^{-1/2}\left(1-M^{1/2}VM^{1/2}\right)M^{-1/2}.
\label{stable}
\end{equation}
Let $\lambda$ be the largest eigenvalue of $M^{1/2}VM^{1/2}$. If $\lambda<1$, the middle factor is positive, and so is $K$. Its positive square root and inverse square root then exist.

Write Eq.~(\ref{modes0}) as $(NK-z)p=Nd$, multiply from the left by $K^{1/2}$, and set $u=K^{1/2}p$. Since $K^{1/2}NKp=K^{1/2}NK^{1/2}u$,
\begin{equation}
(A-z)u=K^{1/2}Nd,\qquad A=K^{1/2}NK^{1/2}.
\end{equation}
The matrix $A$ is Hermitian and has the same eigenvalues as $NK$, because $A=K^{1/2}(NK)K^{-1/2}$. All ladder modes therefore have real energies when $\lambda<1$. The source becomes
\begin{equation}
K^{1/2}Nd=(K^{1/2}NK^{1/2})K^{-1/2}d=Ab,\qquad b=K^{-1/2}d .
\end{equation}
The response follows from $p=K^{-1/2}u$:
\begin{equation}
\chi=d^\dagger K^{-1/2}u=b^\dagger(A-z)^{-1}Ab .
\end{equation}
Let $A$ have eigenvalues $a_n$, and let $b_n$ be the components of $b$ along its orthonormal eigenvectors. Then
\begin{equation}
\chi(z)=\sum_n\frac{a_n|b_n|^2}{a_n-z}.
\label{spectral}
\end{equation}

\subsection{The sign of every mode}

The imaginary part of Eq.~(\ref{spectral}) is
\begin{equation}
\operatorname{Im}\chi=\sum_n a_n|b_n|^2\frac{\gamma}{(a_n-\Omega)^2+\gamma^2}.
\end{equation}
A mode with $b_n\ne0$ absorbs if it lies above the separation, where $a_n>0$, and amplifies if it lies below, where $a_n<0$. A mode with $b_n=0$ is dark and does neither. Now let the area grow until the relevant modes form a continuum, and then let $\gamma$ tend to zero. With the nonnegative spectral density
\begin{equation}
W(\Omega)=\sum_n|b_n|^2\delta(a_n-\Omega),
\end{equation}
understood as its continuum limit, the Lorentzian again becomes $\pi$ times a delta function and
\begin{equation}
\operatorname{Im}\chi(\Omega)=\pi\,\Omega\,W(\Omega).
\label{second}
\end{equation}
For $W$ continuous and positive near $\Omega=0$, absorption changes sign at $\hbar\omega=\mu$. This is the same result as before, now obtained from the positivity of $K$.

The formula also covers a discrete pair line outside the continuum: its sign is fixed by its position relative to $\mu$. The number of modes below the separation follows as well. The transformation from $N$ to $K^{1/2}NK^{1/2}$ is a congruence by an invertible matrix. By Sylvester's law of inertia it keeps the number of negative eigenvalues. There are therefore as many modes below $\mu$, bright and dark together, as there are inverted pair states. The interaction moves and mixes them, but cannot carry one through $\mu$ while $\lambda<1$.

The two formulas for absorption must agree. For an isotropic continuum with pair density of states $D$ per area $S$ and spin, the first is $\pi SDN|\Gamma|^2$. With $N=M\Omega$ on shell, comparison with Eq.~(\ref{second}) gives
\begin{equation}
W(\Omega)=SDM|\Gamma|^2\big|_{E=\mu+\Omega}.
\label{density}
\end{equation}
The spectral density of the modes is thus the thermal weight $M$ times the strength of the dressed dipole.

\subsection{Why the vertex is finite at transparency}

The first derivation assumed a finite on-shell vertex. At $\mu$ this can now be shown. For $\Omega=0$ and finite $\gamma$ the mode solution is $u=(A-i\gamma)^{-1}Ab$, and $|a_n/(a_n-i\gamma)|\le1$ for every mode. The norm of $u$ therefore never exceeds that of $b$. With $\lambda<1$ by a finite distance, $p=K^{-1/2}u$ stays bounded in norm as $\gamma$ tends to zero, and the bounded, continuous interaction makes $\Gamma=d+Vp$ regular. In the continuum, $p=N\Gamma/(\xi-i0)$ at $\Omega=0$. The possible delta contribution is proportional to $N\delta(\xi)$ and vanishes, because $N=M\xi$. What remains is $p=M\Gamma$. The vertex equation becomes
\begin{equation}
(1-VM)\Gamma=d .
\label{vertexmu}
\end{equation}
The operator $VM$ is related by similarity to $M^{1/2}VM^{1/2}$, since
\begin{equation}
M^{1/2}(VM)M^{-1/2}=M^{1/2}VM^{1/2}.
\end{equation}
If the spectrum of the latter stays below one by a finite distance, $1-VM$ has an inverse and $\Gamma$ is finite in the corresponding norm. With the bounded, continuous screened interaction used here, the vertex equation then also gives a finite value at each momentum.

The screened Coulomb potential increases this vertex when $d$ is positive. To see this, write
\begin{equation}
\frac1{q+\kappa}=\int_0^\infty ds\,e^{-s(q+\kappa)} .
\end{equation}
The two-dimensional Fourier transform of $e^{-sq}$ is proportional to $s/(r^2+s^2)^{3/2}$, which is positive. The potential is therefore positive in real space, where $V$ acts by multiplication, and $V$ is a positive operator. The spectrum of $M^{1/2}VM^{1/2}$ then lies between zero and $\lambda$. For $\lambda<1$ the expansion
\begin{equation}
\Gamma=d+VMd+VMVMd+\cdots
\end{equation}
converges. Every matrix element of $V$ is also positive in momentum space, so every added term is positive.

The same positivity explains the direction of the non-Hermitian shift in the first half. For $\eta>0$ the additional term $\eta p^\dagger Vp$ is positive at $\mu$. It makes the well absorb there, and transparency moves to lower energy.

\subsection{When the pairing becomes unstable}

At $\lambda=1$ Eq.~(\ref{stable}) has a zero eigenvalue, and there is a nonzero pair amplitude with $Kp=0$. Equation~(\ref{factor}) then gives a mode exactly at the quasi-Fermi separation. For $\lambda>1$ the proof of real mode energies fails. A mode with complex energy $a$ corresponds to $\hbar\omega=\mu+a-i\gamma$, so its amplitude grows when $\operatorname{Im}a>\gamma$. A steady linear response to a continuous field is then not reached.

For the 6 nm well at 300 K and $2.0\times10^{12}\ \mathrm{cm^{-2}}$, diagonalization on the momentum grid gives $\lambda=0.229$. The pair interaction is well inside the stable region of this model. As a control, $V$ was multiplied by $1.5/0.229=6.6$ while the occupations and energies were held fixed. The ladder matrix then had a mode with $\operatorname{Im}a=61$ meV. Without dephasing its amplitude would grow by a factor $e$ in $\hbar/(61\ \mathrm{meV})\simeq11$ fs. This strengthened interaction is not a description of the laser well. It shows that stability is a condition with content.

\subsection{The approach to zero dephasing}

Equation~(\ref{spectral}) depends on photon energy and dephasing through $z=\Omega+i\gamma$ alone. Assume that $\chi$ has a smooth boundary value near $\Omega=0$, so that a Taylor expansion from the real axis is allowed. Then
\begin{equation}
\chi(\Omega+i\gamma)=\chi(\Omega)+i\gamma\chi'(\Omega)+O(\gamma^2).
\end{equation}
Taking the imaginary part gives
\begin{equation}
\operatorname{Im}\chi(\Omega+i\gamma)
=\operatorname{Im}\chi(\Omega)+\gamma\operatorname{Re}\chi'(\Omega)+O(\gamma^2).
\end{equation}
The crossing $\Omega_t$ is itself of order $\gamma$. Since $\operatorname{Im}\chi(0)=0$, the first term is $\Omega_t\operatorname{Im}\chi'(0)+O(\gamma^2)$. Setting the sum to zero yields
\begin{equation}
\Omega_t=-\gamma\frac{\operatorname{Re}\chi'(0)}{\operatorname{Im}\chi'(0)}+O(\gamma^2).
\label{shift}
\end{equation}
To read the sign, write the continuum form of Eq.~(\ref{spectral}) as
\begin{equation}
\chi(z)=\int da\,\frac{aW(a)}{a-z}
=\int da\,W(a)+z\int da\,\frac{W(a)}{a-z}.
\end{equation}
Its derivative at $z=i0$ is the last integral, because the derivative of that integral is multiplied by $z$. Hence
\begin{equation}
\chi'(0)=\mathcal P\!\int da\,\frac{W(a)}a+i\pi W(0).
\end{equation}
If modes above $\mu$ outweigh those below in the principal-value integral, the real part is positive and transparency moves down. In the model, the Lorentzian tails of absorbing states then outweigh those of amplifying states at $\mu$.

The example shows the sizes. On the shell at $\mu$ the occupations are 0.565 and 0.435, which sum to one. Therefore
\begin{equation}
M=\frac{0.565\times0.435}{0.02585\ \mathrm{eV}}=9.51\ \mathrm{eV^{-1}} .
\end{equation}
The computed enhancement $|\Gamma/d|^2$ is 1.586. The bare dipole, in units of its edge value $d_0$, contributes $(1+0.129/0.80)^{-2}=0.742$. Equation~(\ref{density}) gives
\begin{equation}
\frac{W(0)}{Sd_0^2}=0.0723\times9.51\times1.586\times0.742
=0.809\ \mathrm{eV^{-2}nm^{-2}} .
\end{equation}
The imaginary slope is $\pi$ times this number, or $2.54\ \mathrm{eV^{-2}nm^{-2}}$. Finite differences of the zero-dephasing response give $\Omega_t/\gamma\to-0.0675$. The real slope is thus $0.0675\times2.54=0.17\ \mathrm{eV^{-2}nm^{-2}}$. Root finding at finite dephasing gives
\begin{center}
\begin{tabular}{ccc}
$T_2$ (fs)&$\gamma$ (meV)&$\Omega_t$ (meV)\\
50&13.16&$-1.17$\\
100&6.58&$-0.51$\\
200&3.29&$-0.24$\\
800&0.82&$-0.06$
\end{tabular}
\end{center}
At 100 fs the linear formula gives $-0.0675\times6.58=-0.44$ meV. The difference from the computed shift is about 13 percent of that shift. The crossing approaches $\mu$ as dephasing becomes weaker.

\subsection{The model beside a laser well}

The width, masses, permittivity and density are rough values for a 1550 nm InGaAsP/InP well. The parabolic continuation to $5\ \mathrm{nm^{-1}}$ is far outside the range of real bands. It serves as a mathematical cut-off, with a falling dipole. The numbers depend on these choices: a cut-off of $1\ \mathrm{nm^{-1}}$ changes the enhancement at $\mu$ from 1.59 to 1.51, $\lambda$ from 0.229 to 0.193, and $\Omega_t/\gamma$ from $-0.0675$ to $-0.058$, while a constant dipole with the original cut-off gives $\Omega_t/\gamma\simeq-0.27$. Real carriers also break the assumption of a constant dephasing energy. Within the constant-$\gamma$ model, changing from zero dephasing to $T_2=100$ fs moves the crossing by $-0.5$ meV. This shift comes from the long tails of the assumed Lorentzian and is not a prediction for a real well. A line shape that respects detailed balance between emission and absorption in quasi-equilibrium keeps the crossing at $\mu$.

Several omitted effects change $\mu$ itself by more than this. Suppose the electron dispersion is $\varepsilon(1+\varepsilon/E_0)=\hbar^2k^2/(2m_e)$. Its density of states is increased by $1+2\varepsilon/E_0$, and at fixed density the separation falls by about 14 meV. A second hole subband, placed 78 meV higher by hard walls and a perpendicular mass of $0.40m_0$, lowers it by 3.6 meV at fixed density. Hard walls overstate the spacing. With finite barriers of gap 1.08 to 1.35 eV and 40 percent of the offset in the conduction band, the spacing is 50 to 55 meV and the lowering 7 to 9 meV. For the 1.08 eV barrier the conduction-band barrier lies only about 83 meV above the first subband, below the electron level of 106 meV, so the one-subband model at this density requires a high barrier such as InP. Raising the temperature to 350 K at fixed density and fixed edge lowers it by 4.4 meV. These are changes in where $\mu$ lies. They do not separate transparency from $\mu$ when the revised energies are used consistently.

Finite well width weakens the interaction. For the hard-wall ground-state density $\rho(s)=2\sin^2(\pi s)$, with $s$ measured in well widths, the form factor is
\begin{equation}
F(q)=\int_0^1\!ds\int_0^1\!ds'\,\rho(s)\rho(s')e^{-qL|s-s'|}.
\end{equation}
At the on-shell momentum $0.342\ \mathrm{nm^{-1}}$ it is 0.68. Reducing all of $V$ by this one factor, as a rough estimate, lowers the enhancement at $\mu$ from 1.59 to 1.35. Keeping the dependence on momentum transfer gives 1.30 for $v\propto F(q)/(q+\kappa)$, and 1.37 when $F$ also weakens the screening, $v\propto F(q)/[q+\kappa F(q)]$. The gain strength changes, while the zero-dephasing crossing stays at $\mu$.

\subsection{What the two derivations assume}

Both derivations use linear response, the mean-field ladder, a static Hermitian interaction, and the continuum limit before zero dephasing. They use the thermal occupations at different points.

The optical theorem holds for any prescribed occupations. Thermal equilibrium within each band, at one common temperature, enters at the end, when the sign of $N$ on the shell is needed. For an isotropic nonthermal distribution, the same argument places a sign change where $N$ changes sign, provided the vertex is regular. It also allows a different positive $\gamma_{\mathbf k}$ for each pair state. The Lorentzian in each term then contains its own $\gamma_{\mathbf k}$, and the limit is unchanged if $\gamma_{\mathbf k}=\gamma g_{\mathbf k}$, with a fixed, bounded, continuous and positive $g_{\mathbf k}$, and $\gamma$ tends to zero. The price is the separate assumption that the dressed dipole has a regular limit.

The mode derivation uses thermal occupations from the beginning, since they make $M$ positive. It also needs $\lambda<1$, and its dependence on the single variable $z$ requires a common $\gamma$. In return it proves that the modes are real, fixes the sign of discrete lines, and gives the finite vertex at transparency. It also supplies the leading displacement caused by constant dephasing. For $\lambda>1$ the optical identity remains an algebraic property of a solution to the driven equations. If a mode grows faster than it dephases, however, that solution no longer describes a steady gain spectrum.
